# Why Ultraviolet Light Reveals Deep Interface Charge in SiC Capacitors: test program

```python
"""Photo-CV of an n-type 4H-SiC MOS capacitor.
Result under test: after above-gap light in depletion, the dark return sweep
is displaced at equal capacitance by dV = q*Dit*(Eg - En - Ep)/Cox.
En: depth below Ec already emptied in the dark forward sweep (eV).
Ep: hole quasi-Fermi level above Ev on the return sweep (eV).
Reverse bias is positive, measured from flat band with all states filled.
'empty' is the fraction of states without an electron; lengths are in cm.
The simulation solves the capture and emission rates and the hole balance."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = sc.e
T = 300.0
vt = sc.k * T / q
eps0 = sc.epsilon_0 / 100
eps_s, eps_ox = 9.7 * eps0, 3.9 * eps0
gap, Nc, Nv = 3.26, 1.7e19, 2.5e19
Nd, tox, Dit = 1e16, 50e-7, 2e11
sigma, vth = 1e-17, 2e7
tau, mobility_p = 1e-6, 100.0
flux, alpha, wavelength = 1e15, 100.0, 365e-9
x_start, x_hold, sweep_rate = 0.5, 8.0, 0.1
t_light, t_wait = 10.0, 10.0
u_read = 0.52

Cox = eps_ox / tox
body = np.sqrt(2 * eps_s * q * Nd) / Cox
field_unit = np.sqrt(2 * q * Nd / eps_s)
Dp = mobility_p * vt
Lp = np.sqrt(Dp * tau)
v_diff = Dp / Lp
capture = sigma * vth
ni = np.sqrt(Nc * Nv) * np.exp(-gap / (2 * vt))
bulk_depth = vt * np.log(Nc / Nd)

cells = 80
dE = gap / cells
height = (np.arange(cells) + 0.5) * dE       # energy above Ev
emit_n = capture * Nc * np.exp(-(gap - height) / vt)
emit_p = capture * Nv * np.exp(-height / vt)
SHEET = 1e11                                 # scale of the free-hole variable
FLOOR = 1e8                                  # smooths the square root at zero


def width(u):
    return np.sqrt(2 * eps_s * (u - vt) / (q * Nd))


def bending(x, empty, holes, per_cell):
    """Root of the charge balance; returns u and sqrt(u - vt)."""
    positive = holes + per_cell * empty.sum(axis=0)
    arg = body**2 / 4 + x - q * positive / Cox - vt
    root = -body / 2 + np.sqrt(np.maximum(arg, (body / 2 + 1e-3)**2))
    return vt + root**2, root


def surface(x, y, per_cell):
    empty, holes = y[:-1], y[-1] * SHEET
    u, root = bending(x, empty, holes, per_cell)
    field = field_unit * root
    n_s = Nd * np.exp(-u / vt)
    p_s = holes * (field + q * holes / (2 * eps_s)) / vt
    return empty, holes, u, root, field, n_s, p_s


def rates(x, y, supply, per_cell):
    empty, holes, u, root, field, n_s, p_s = surface(x, y, per_cell)
    edge = p_s * np.exp(-u / vt)
    product = edge * Nd
    layer = np.pi * vt / (2 * tau * field)
    loss = v_diff * edge + layer * product / np.sqrt(abs(product) + FLOOR**2)
    hole_in = capture * p_s * (1 - empty) - emit_p * empty
    d_empty = hole_in + emit_n * (1 - empty) - capture * n_s * empty
    d_holes = supply - loss - per_cell * hole_in.sum()
    return np.append(d_empty, d_holes / SHEET)


def jacobian(x, y, per_cell):
    """Derivatives for the implicit solver (they steer only its iteration)."""
    empty, holes, u, root, field, n_s, p_s = surface(x, y, per_cell)
    du = -q / Cox / (1 + body / (2 * root))
    dp_dP = (field + q * holes / eps_s) / vt
    dp_du = holes * field_unit / (2 * root) / vt
    boltz = np.exp(-u / vt)
    product = abs(p_s * boltz * Nd)
    layer = np.pi * vt / (2 * tau * field)
    dloss = v_diff + layer * Nd * (product / 2 + FLOOR**2) / (
        product + FLOOR**2)**1.5
    grab = capture * (1 - empty)
    a = grab * dp_du + capture * n_s * empty / vt
    b = -dloss * boltz * (dp_du - p_s / vt) - per_cell * grab.sum() * dp_du
    J = np.zeros((cells + 1, cells + 1))
    J[:-1, :-1] = np.outer(a, np.full(cells, du * per_cell))
    J[np.arange(cells), np.arange(cells)] -= (
        emit_n + emit_p + capture * (p_s + n_s))
    J[:-1, -1] = (grab * dp_dP + a * du) * SHEET
    J[-1, :-1] = per_cell * (capture * p_s + emit_p + b * du) / SHEET
    J[-1, -1] = -(dloss * boltz + per_cell * grab.sum()) * dp_dP + b * du
    return J


def segment(y, x0, x1, duration, supply, per_cell, points):
    def bias(t):
        return x0 + (x1 - x0) * t / duration
    sol = solve_ivp(lambda t, s: rates(bias(t), s, supply, per_cell),
                    (0.0, duration), y, method="BDF", rtol=1e-5, atol=1e-8,
                    jac=lambda t, s: jacobian(bias(t), s, per_cell),
                    t_eval=np.linspace(0.0, duration, points))
    assert sol.success, sol.message
    x = bias(sol.t)
    u, _ = bending(x, sol.y[:-1], sol.y[-1] * SHEET, per_cell)
    return x, u, sol.y


def protocol(density, supply):
    per_cell = density * dE
    t_sweep = (x_hold - x_start) / sweep_rate
    start = segment(np.zeros(cells + 1), x_start, x_start, 1.0, 0.0,
                    per_cell, 3)
    forward = segment(start[2][:, -1], x_start, x_hold, t_sweep, 0.0,
                      per_cell, 1501)
    light = segment(forward[2][:, -1], x_hold, x_hold, t_light, supply,
                    per_cell, 3)
    wait = segment(light[2][:, -1], x_hold, x_hold, t_wait, 0.0, per_cell, 3)
    back = segment(wait[2][:, -1], x_hold, x_start, t_sweep, 0.0,
                   per_cell, 1501)
    return forward, light, wait, back


def crossing(run, level):
    x, u, y = run
    i = np.flatnonzero((u[:-1] - level) * (u[1:] - level) <= 0)[0]
    w = (level - u[i]) / (u[i + 1] - u[i])
    return x[i] + w * (x[i + 1] - x[i]), y[:, i] + w * (y[:, i + 1] - y[:, i])


# Surface field: Gauss-law integral of the full majority-carrier charge
integral = quad(lambda v: 1 - np.exp(-v / vt), 0, u_read)[0]
field_exact = np.sqrt(2 * q * Nd * integral / eps_s)
field_read = q * Nd * width(u_read) / eps_s
assert abs(field_read / field_exact - 1) < 1e-4

# Optical hole supply: closed form against a finite-difference diffusion solve
u_deep = brentq(lambda u: u + body * np.sqrt(u - vt) - x_hold, 0.1, x_hold)
W_deep = width(u_deep)
G = flux * (1 - np.exp(-alpha * W_deep) / (1 + alpha * Lp))
mesh = 8000
step = 40 * Lp / (mesh + 1)
depth = step * np.arange(1, mesh + 1)
bands = np.zeros((3, mesh))
bands[0, 1:] = bands[2, :-1] = -Dp / step**2
bands[1] = 2 * Dp / step**2 + 1 / tau
source = flux * alpha * np.exp(-alpha * (W_deep + depth))
excess = solve_banded((1, 1), bands, source)
collected = Dp * (4 * excess[0] - excess[1]) / (2 * step)
collected += flux * (1 - np.exp(-alpha * W_deep))
assert abs(collected / G - 1) < 2e-3

# Full protocol and its two controls
fwd, light, wait, back = protocol(Dit, G)
fwd_dark, hold_dark, _, back_dark = protocol(Dit, 0.0)
fwd_clean, _, _, back_clean = protocol(1e5, G)

xf, yf = crossing(fwd, u_read)
xb, yb = crossing(back, u_read)
shift = xb - xf
shift_dark = crossing(back_dark, u_read)[0] - crossing(fwd_dark, u_read)[0]
shift_clean = (crossing(back_clean, u_read)[0]
               - crossing(fwd_clean, u_read)[0])
shift_merged = crossing(back, 0.25)[0] - crossing(fwd, 0.25)[0]

# Window edges from the closed formulas
Cd = eps_s / width(u_read)
r = sweep_rate / (1 + Cd / Cox + q * Dit / Cox)
fermi_depth = bulk_depth + u_read


def edge_equation(E):
    elapsed = (fermi_depth - E) / r
    return E - vt * (np.log(capture * Nc * elapsed) + np.euler_gamma)


En = brentq(edge_equation, 0.3, fermi_depth - 1e-9)
t_emit = (fermi_depth - En) / r
layer_read = np.pi * vt / (2 * tau * field_read)
lin = layer_read * np.sqrt(Nd)
root_edge = (-lin + np.sqrt(lin**2 + 4 * v_diff * Dit * r)) / (2 * v_diff)
edge_density = root_edge**2
p_read = edge_density * np.exp(u_read / vt)
Ep = vt * np.log(Nv / p_read)
window = gap - En - Ep
stored = Dit * window
shift_formula = q * stored / Cox

En_sim = dE * yf[:-1].sum()
Ep_sim = gap - dE * yb[:-1].sum()
assert abs(En_sim - En) < 0.03
assert abs(Ep_sim - Ep) < 0.05      # formula omits the start-up transient
assert abs(shift / shift_formula - 1) < 0.04
assert abs(shift_dark) < 0.1 * shift
assert abs(shift_clean) < 0.02 * shift
assert abs(shift_merged) < 0.03 * shift

# Depletion-layer recombination: profile integral against the closed estimate


def recombination(v):
    n, p = Nd * np.exp(-v / vt), edge_density * np.exp(v / vt)
    local_field = field_unit * np.sqrt(v - vt)
    return n * p / (tau * (n + p)) / local_field


rec_exact = quad(recombination, 2 * vt, u_read, limit=200)[0]
rec_ratio = rec_exact / (layer_read * np.sqrt(edge_density * Nd))
assert 1.0 < rec_ratio < 1.4        # estimate uses the larger surface field

# Ledge: bending when half of the stored charge has been neutralized
charge = back[2][:-1].sum(axis=0)
half = 0.5 * (yf[:-1].sum() + yb[:-1].sum())
ledge_sim = back[1][np.flatnonzero(charge < half)[0]]
n_ledge = Cox * sweep_rate / q / (capture * stored / 2)
ledge = vt * np.log(Nd / n_ledge)
assert abs(ledge_sim - ledge) < 0.03

# Illuminated state and competing time scales
P_light = light[2][-1, -1] * SHEET
state = surface(x_hold, light[2][:, -1], Dit * dE)
u_light, p_light = state[2], state[6]
mid_empty = light[2][cells // 2, -1]
assert mid_empty > 0.999
assert fwd[2][cells // 2, -1] < 1e-3
assert abs(hold_dark[2][-1, -1] * SHEET) < 1e-3 * P_light
year = sc.year
supply_dark = ni * W_deep / (2 * tau)
fill_dark = P_light / supply_dark / year
fill_ni10 = P_light / (1e10 * W_deep / (2 * tau))
mid_rate = capture * Nc * np.exp(-gap / (2 * vt))
optical_section = 1e-17


def hot_rate(temp):
    return capture * Nc * (temp / T)**2 * np.exp(
        -gap * q / (2 * sc.k * temp))


T_mid = brentq(lambda temp: np.log(hot_rate(temp) * 10.0), 300, 1500)

# Sizes of neglected effects
E_ox = (x_hold - u_light) / tox
barrier, mass = 2.8, 0.42 * sc.m_e
tunnel = 4 * np.sqrt(2 * mass * q) * barrier**1.5 / (3 * sc.hbar * E_ox * 100)
n1 = Nc / 2 * np.exp(-0.06 / vt)
ionized = (-n1 + np.sqrt(n1**2 + 4 * n1 * Nd)) / (2 * Nd)
C_read = Cox * Cd / (Cox + Cd)


def show(label, value, unit, form=".3g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Temperature", T, "K")
show("Band gap", gap, "eV")
show("Doping", Nd, "cm^-3")
show("Oxide thickness", tox * 1e7, "nm")
show("Interface-state density", Dit, "cm^-2 eV^-1")
show("Capture cross section", sigma, "cm^2")
show("Thermal velocity", vth, "cm/s")
show("Carrier lifetime", tau * 1e6, "us")
show("Sweep rate", sweep_rate, "V/s")
show("Hold reverse bias", x_hold, "V")
show("Light time, then dark wait (each)", t_light, "s")
show("Photon energy", sc.h * sc.c / wavelength / q, "eV")
show("Photon flux", flux, "cm^-2 s^-1")
show("Absorption coefficient", alpha, "cm^-1")
show("Hole diffusion length", Lp * 1e4, "um")
show("Oxide capacitance", Cox * 1e9, "nF/cm2")
show("Intrinsic density", ni, "cm^-3")
show("Deep-depletion bending, filled states", u_deep, "V")
show("Deep-depletion width", W_deep * 1e4, "um")
show("Thermal hole supply", supply_dark, "cm^-2 s^-1")
show("Optical hole supply", G, "cm^-2 s^-1")
show("Free holes under light", P_light, "cm^-2")
show("Thermal time to supply them", fill_dark, "years")
show("Same time if ni = 1e10 cm^-3", fill_ni10, "s")
show("Optical time to supply them", P_light / G, "s")
show("Midgap electron emission time", 1 / mid_rate / year, "years")
show("Hole capture time under light", 1 / (capture * p_light), "s")
show("Photoionization time, section 1e-17 cm2",
     1 / (optical_section * flux), "s")
show("Band bending under light", u_light, "V")
show("Band bending after dark wait", wait[1][-1], "V")
show("Reading band bending", u_read, "V")
show("Reading capacitance", C_read * 1e9, "nF/cm2")
show("Bending rate r at reading", r, "V/s")
show("Effective emission time", t_emit, "s")
show("Upper edge En, formula", En, "eV")
show("Upper edge En, simulation", En_sim, "eV")
show("Surface holes at reading, formula", p_read, "cm^-3")
show("Lower edge Ep, formula", Ep, "eV")
show("Lower edge Ep, simulation", Ep_sim, "eV")
show("Energy window, formula", window, "eV")
show("Stored density, formula", stored, "cm^-2")
show("Forward reverse bias at reading", xf, "V", ".3f")
show("Return reverse bias at reading", xb, "V", ".3f")
show("Voltage shift, simulation", shift, "V", ".3f")
show("Voltage shift, formula", shift_formula, "V", ".3f")
show("Shift without light", shift_dark, "V", ".4f")
show("Shift with light, no interface states", shift_clean, "V", ".4f")
show("Shift at 0.25 V bending", shift_merged, "V", ".4f")
show("Ledge bending, formula", ledge, "V")
show("Ledge bending, simulation", ledge_sim, "V")
show("Depletion recombination, integral/estimate", rec_ratio, "")
show("Temperature for 10 s midgap emission", T_mid, "K")
show("Surface holes under light / Nv", p_light / Nv, "")
show("Oxide field under light", E_ox / 1e6, "MV/cm")
show("Tunnelling exponent, 2.8 eV barrier", tunnel, "")
show("Peak SiC field in deep depletion",
     q * Nd * W_deep / eps_s / 1e6, "MV/cm")
show("Ionized donor fraction, 0.06 eV donor", ionized, "")
print("checks complete")
```

Output:

```
Temperature: 300 K
Band gap: 3.26 eV
Doping: 1e+16 cm^-3
Oxide thickness: 50 nm
Interface-state density: 2e+11 cm^-2 eV^-1
Capture cross section: 1e-17 cm^2
Thermal velocity: 2e+07 cm/s
Carrier lifetime: 1 us
Sweep rate: 0.1 V/s
Hold reverse bias: 8 V
Light time, then dark wait (each): 10 s
Photon energy: 3.4 eV
Photon flux: 1e+15 cm^-2 s^-1
Absorption coefficient: 100 cm^-1
Hole diffusion length: 16.1 um
Oxide capacitance: 69.1 nF/cm2
Intrinsic density: 8.54e-09 cm^-3
Deep-depletion bending, filled states: 6.12 V
Deep-depletion width: 0.809 um
Thermal hole supply: 3.45e-07 cm^-2 s^-1
Optical hole supply: 1.45e+14 cm^-2 s^-1
Free holes under light: 2.35e+12 cm^-2
Thermal time to supply them: 2.16e+11 years
Same time if ni = 1e10 cm^-3: 5.82 s
Optical time to supply them: 0.0162 s
Midgap electron emission time: 2.25e+10 years
Hole capture time under light: 2.1e-10 s
Photoionization time, section 1e-17 cm2: 100 s
Band bending under light: 0.506 V
Band bending after dark wait: 0.954 V
Reading band bending: 0.52 V
Reading capacitance: 24.2 nF/cm2
Bending rate r at reading: 0.0499 V/s
Effective emission time: 2.2 s
Upper edge En, formula: 0.603 eV
Upper edge En, simulation: 0.606 eV
Surface holes at reading, formula: 6.03e+12 cm^-3
Lower edge Ep, formula: 0.394 eV
Lower edge Ep, simulation: 0.394 eV
Energy window, formula: 2.26 eV
Stored density, formula: 4.53e+11 cm^-2
Forward reverse bias at reading: 1.335 V
Return reverse bias at reading: 2.384 V
Voltage shift, simulation: 1.048 V
Voltage shift, formula: 1.050 V
Shift without light: 0.0493 V
Shift with light, no interface states: 0.0000 V
Shift at 0.25 V bending: 0.0002 V
Ledge bending, formula: 0.418 V
Ledge bending, simulation: 0.42 V
Depletion recombination, integral/estimate: 1.23
Temperature for 10 s midgap emission: 727 K
Surface holes under light / Nv: 0.954
Oxide field under light: 1.5 MV/cm
Tunnelling exponent, 2.8 eV barrier: 138
Peak SiC field in deep depletion: 0.151 MV/cm
Ionized donor fraction, 0.06 eV donor: 0.988
checks complete
```
